# Flux at the bottom centre of a deep, infinitely long trench: verification in Python

```python
# Result under test: the bottom centre line of an infinitely long trench
# (width w, depth d) receives the fraction sin(alpha) of the open-surface
# flux, tan(alpha) = w/(2d), for cosine-distributed flux, straight flight
# and unit sticking. For d = 10 w this is 1/sqrt(401), about 5 percent.
# Fluxes are ratios to the open-surface flux; lengths are in nm in the example.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad

rng = np.random.default_rng(12345)


def centre_flux(width, depth):
    """Derived formula for the bottom centre."""
    return (width / 2) / np.hypot(depth, width / 2)


def bottom_flux(x, width, depth):
    """Derived profile across the bottom, x measured from the centre."""
    left, right = width / 2 + x, width / 2 - x
    return 0.5 * (left / np.hypot(left, depth) + right / np.hypot(right, depth))


def wall_flux(z, width):
    """Derived flux on a side wall at distance z below the mouth."""
    return 0.5 * (1 - z / np.hypot(z, width))


def mouth_integral(half_width, inverse_power, half_length=np.inf):
    """Integral of r**(-inverse_power) over the mouth, depth = 1."""
    value, _ = dblquad(
        lambda y, x: (1 + x * x + y * y) ** (-inverse_power / 2),
        0, half_width, 0, half_length, epsabs=1e-11, epsrel=1e-9)
    return 4 * value


def cosine_directions(count):
    """One tangential component and the normal component, 3D cosine law."""
    u = rng.random(count)
    azimuth = 2 * np.pi * rng.random(count)
    return np.sqrt(u) * np.cos(azimuth), np.sqrt(1 - u)


# Central formula against direct integration over the mouth
for aspect in (0.5, 1.0, 3.0, 10.0):
    direct = mouth_integral(0.5 / aspect, 4) / np.pi
    assert abs(direct / centre_flux(1.0, aspect) - 1) < 1e-7

# Central formula against random straight flights from mouth to bottom
flight_results = {}
for aspect in (1.0, 10.0):
    flights, strip = 4_000_000, 0.1
    start = rng.random(flights) - 0.5
    tangential, normal = cosine_directions(flights)
    landing = start + aspect * tangential / normal
    hits = np.count_nonzero(np.abs(landing) < strip / 2)
    estimate = hits / (flights * strip)
    error = np.sqrt(hits) / (flights * strip)
    assert abs(estimate - centre_flux(1.0, aspect)) < 5 * error
    flight_results[aspect] = (estimate, error)

# Worked example: round process values
width, depth, field_film = 100.0, 1000.0, 10.0
alpha = np.arctan(width / (2 * depth))
ideal = centre_flux(width, depth)
assert abs(ideal - 0.05) < 0.001

# Off-centre profile and wall flux against integration over the mouth
x_test, z_test = 30.0, 70.0
profile_direct = dblquad(
    lambda y, x: 2 / np.pi / (1 + x * x + y * y) ** 2,
    (-width / 2 - x_test) / depth, (width / 2 - x_test) / depth,
    0, np.inf, epsabs=1e-11)[0]
assert abs(profile_direct / bottom_flux(x_test, width, depth) - 1) < 1e-6
height = z_test / width
wall_direct = dblquad(
    lambda y, x: 2 * x * height / np.pi / (x * x + y * y + height**2) ** 2,
    0, 1, 0, np.inf, epsabs=1e-10)[0]
assert abs(wall_direct / wall_flux(z_test, width) - 1) < 1e-6

# All arrivals through the mouth must land on the bottom or the walls
on_bottom = quad(bottom_flux, -width / 2, width / 2, args=(width, depth))[0]
on_walls = 2 * quad(wall_flux, 0, depth, args=(width,))[0]
assert abs((on_bottom + on_walls) / width - 1) < 1e-8

# Contrasts: bare solid angle and a round hole
solid_fraction = 2 * alpha / np.pi
assert abs(mouth_integral(np.tan(alpha), 3) / (2 * np.pi)
           / solid_fraction - 1) < 1e-6
hole = np.sin(alpha) ** 2
hole_direct = quad(lambda r: 2 * r / (1 + r * r) ** 2, 0, np.tan(alpha))[0]
assert abs(hole_direct / hole - 1) < 1e-8

# Collisions: flux-weighted mean path from mouth to bottom centre
mean_path = depth * 4 * alpha / (np.pi * np.sin(alpha))
path_direct = depth * (mouth_integral(np.tan(alpha), 3)
                       / mouth_integral(np.tan(alpha), 4))
assert abs(path_direct / mean_path - 1) < 1e-6
pressure_mtorr, temperature, diameter = 5.0, 400.0, 0.35
mass_ti, mass_ar = 47.87, 39.95
speed_factor = np.sqrt(1 + mass_ti / mass_ar)
v_ti = rng.normal(size=(500_000, 3)) / np.sqrt(mass_ti)
v_ar = rng.normal(size=(500_000, 3)) / np.sqrt(mass_ar)
sampled_factor = (np.linalg.norm(v_ti - v_ar, axis=1).mean()
                  / np.linalg.norm(v_ti, axis=1).mean())
assert abs(sampled_factor / speed_factor - 1) < 0.005
gas_density = (pressure_mtorr * 1e-3 * const.torr
               / (const.k * temperature))
free_path = 1 / (gas_density * np.pi * (diameter * 1e-9) ** 2 * speed_factor)
collision_bound = mean_path * 1e-9 / free_path
assert collision_bound < 0.01


# Incomplete sticking: balance of arrivals with diffuse re-emission
def sticking_solver(aspect, bottom_cells=21, wall_cells=200):
    xb = np.linspace(-0.5, 0.5, bottom_cells + 1)
    zw = np.linspace(0, aspect, wall_cells + 1)
    bottom = np.column_stack([xb, np.zeros_like(xb)])
    left = np.column_stack([np.full_like(zw, -0.5), zw])
    right = np.column_stack([np.full_like(zw, 0.5), zw])
    faces = [bottom, left, right]
    first = np.vstack([f[:-1] for f in faces])
    last = np.vstack([f[1:] for f in faces])
    middle = (first + last) / 2
    label = np.repeat([0, 1, 2], [bottom_cells, wall_cells, wall_cells])
    tangent = np.array([[1.0, 0.0], [0.0, 1.0], [0.0, 1.0]])[label]

    def sine_to(points):
        delta = points[None, :, :] - middle[:, None, :]
        along = np.einsum('ijk,ik->ij', delta, tangent)
        return along / np.linalg.norm(delta, axis=2)

    exchange = 0.5 * np.abs(sine_to(last) - sine_to(first))
    exchange[label[:, None] == label[None, :]] = 0
    edges = sine_to(np.array([[-0.5, aspect], [0.5, aspect]]))
    from_gas = 0.5 * np.abs(edges[:, 1] - edges[:, 0])

    def centre(sticking):
        matrix = np.eye(len(label)) - (1 - sticking) * exchange
        return np.linalg.solve(matrix, from_gas)[bottom_cells // 2]
    return centre


def traced_flux(sticking, aspect, count=200_000):
    """Trace paths backward from the bottom centre until they leave."""
    x, z = np.zeros(count), np.zeros(count)
    nx, nz = np.zeros(count), np.ones(count)
    weight, total = 1.0, 0.0
    while len(x) and weight > 1e-8:
        tangential, normal = cosine_directions(len(x))
        dx = normal * nx + tangential * nz
        dz = normal * nz - tangential * nx
        side = np.sign(dx)
        time_wall = (0.5 * side - x) / dx
        time_end = np.where(dz > 0, aspect - z, -z) / dz
        hits_wall = time_wall < time_end
        leaves = ~hits_wall & (dz > 0)
        total += weight * np.count_nonzero(leaves)
        new_x = np.where(hits_wall, 0.5 * side, x + dx * time_end)
        new_z = np.where(hits_wall, z + dz * time_wall, 0.0)
        new_nx = np.where(hits_wall, -side, 0.0)
        new_nz = np.where(hits_wall, 0.0, 1.0)
        stay = ~leaves
        x, z, nx, nz = new_x[stay], new_z[stay], new_nx[stay], new_nz[stay]
        weight *= 1 - sticking
    return total / count


centre_with_sticking = sticking_solver(depth / width)
assert abs(centre_with_sticking(1e-9) - 1) < 1e-4
low_sticking = 0.1
balance_low = centre_with_sticking(low_sticking)
traced_low = traced_flux(low_sticking, depth / width)
assert abs(traced_low / balance_low - 1) < 0.04  # sampling and cell size
real_sticking = 0.9
flux_sticking = centre_with_sticking(real_sticking)
assert flux_sticking > ideal

# Finite length, observed at mid-length
length = 10000.0
flux_finite = mouth_integral(np.tan(alpha), 4, length / (2 * depth)) / np.pi
assert flux_finite < ideal

# Mouth narrowing: each wall edge grows at half the open-surface rate
edge_rate = wall_flux(0.0, width)
final_mouth = width - 2 * edge_rate * field_film
flux_narrow = centre_flux(final_mouth, depth)
film_ideal = ideal * field_film
film_narrow = quad(lambda film: centre_flux(width - 2 * edge_rate * film,
                                            depth), 0, field_film)[0]

# More forward-directed flux: cosine squared, same open-surface flux
flux_forward = 2 / np.pi * (alpha + np.sin(alpha) * np.cos(alpha))
forward_direct = 3 / (2 * np.pi) * mouth_integral(np.tan(alpha), 5)
assert abs(forward_direct / flux_forward - 1) < 1e-6


def change(value):
    return 100 * (value / ideal - 1)


print("IDEAL TRENCH (flux ratios to open surface)")
print(f"width {width:.0f} nm, depth {depth:.0f} nm")
print(f"half-angle alpha: {np.degrees(alpha):.3f} degrees")
print(f"bottom centre, formula: {ideal:.5f} = {100 * ideal:.2f} percent")
print(f"small-angle value w/(2d): {np.tan(alpha):.5f}")
print(f"small-angle excess: {change(np.tan(alpha)):.3f} percent")
for aspect, (estimate, error) in flight_results.items():
    print(f"random flights, d/w={aspect:.0f}: {estimate:.4f} +- {error:.4f}")
for aspect in (1, 2, 5, 10, 20):
    print(f"formula, d/w={aspect}: {centre_flux(1, aspect):.4f}")
print(f"bottom corner: {bottom_flux(width / 2, width, depth):.5f}")
print(f"wall just below mouth: {edge_rate:.3f}")
print(f"wall at depth {width:.0f} nm: {wall_flux(width, width):.4f}")
print(f"wall at the bottom: {wall_flux(depth, width):.5f}")
print(f"share of entering atoms on bottom: {on_bottom / width:.5f}")
print(f"share of entering atoms on walls: {on_walls / width:.5f}")
print(f"bare solid-angle fraction: {solid_fraction:.5f}")
print(f"round hole, same width and depth: {hole:.6f}")
print("TITANIUM LINER")
print(f"film on open surface: {field_film:.1f} nm")
print(f"ideal film at bottom centre: {film_ideal:.3f} nm")
print("NEGLECTED EFFECTS (change relative to ideal flux)")
print(f"argon: {pressure_mtorr:.1f} mTorr, {temperature:.0f} K")
print(f"collision diameter (rough): {diameter:.2f} nm")
print(f"mean free path of Ti in Ar: {free_path * 1e3:.2f} mm")
print(f"mean path mouth to bottom centre: {mean_path:.0f} nm")
print(f"collision probability, upper bound: {collision_bound:.1e}")
print(f"sticking {real_sticking:.1f}: flux {flux_sticking:.5f}, "
      f"change {change(flux_sticking):+.2f} percent")
print(f"sticking {low_sticking:.1f}, balance: {balance_low:.4f}")
print(f"sticking {low_sticking:.1f}, random flights: {traced_low:.4f}")
print(f"length {length:.0f} nm: flux {flux_finite:.5f}, "
      f"change {change(flux_finite):+.2f} percent")
print(f"mouth after deposition: {final_mouth:.1f} nm")
print(f"flux after narrowing: {flux_narrow:.5f}, "
      f"change {change(flux_narrow):+.1f} percent")
print(f"bottom film with narrowing: {film_narrow:.3f} nm")
print(f"cosine-squared flux: {flux_forward:.5f}, "
      f"change {change(flux_forward):+.1f} percent")
print("verified")
```

Running it gives:

```
IDEAL TRENCH (flux ratios to open surface)
width 100 nm, depth 1000 nm
half-angle alpha: 2.862 degrees
bottom centre, formula: 0.04994 = 4.99 percent
small-angle value w/(2d): 0.05000
small-angle excess: 0.125 percent
random flights, d/w=1: 0.4446 +- 0.0011
random flights, d/w=10: 0.0499 +- 0.0004
formula, d/w=1: 0.4472
formula, d/w=2: 0.2425
formula, d/w=5: 0.0995
formula, d/w=10: 0.0499
formula, d/w=20: 0.0250
bottom corner: 0.04975
wall just below mouth: 0.500
wall at depth 100 nm: 0.1464
wall at the bottom: 0.00248
share of entering atoms on bottom: 0.04988
share of entering atoms on walls: 0.95012
bare solid-angle fraction: 0.03180
round hole, same width and depth: 0.002494
TITANIUM LINER
film on open surface: 10.0 nm
ideal film at bottom centre: 0.499 nm
NEGLECTED EFFECTS (change relative to ideal flux)
argon: 5.0 mTorr, 400 K
collision diameter (rough): 0.35 nm
mean free path of Ti in Ar: 14.52 mm
mean path mouth to bottom centre: 1274 nm
collision probability, upper bound: 8.8e-05
sticking 0.9: flux 0.05069, change +1.51 percent
sticking 0.1, balance: 0.1679
sticking 0.1, random flights: 0.1672
length 10000 nm: flux 0.04978, change -0.32 percent
mouth after deposition: 90.0 nm
flux after narrowing: 0.04495, change -10.0 percent
bottom film with narrowing: 0.474 nm
cosine-squared flux: 0.06356, change +27.3 percent
verified
```
